# On-Site Disorder Variance and Alloy Scattering in Random SiGeSn, part 2

Conduction electrons in a Ge-rich SiGeSn crystal scatter because the species on each of the $N$ diamond-lattice sites $\mathbf R$ is random. The aim is their mobility. A site holds species $s$ with probability $x_s$. Let $v_s$ be the potential of one atom, $\boldsymbol\rho$ the position relative to it, and $\psi_0$ the band-edge state of the average crystal. For states $\mathbf k,\mathbf k'$ of one valley, counted from its minimum, with $\mathbf q=\mathbf k-\mathbf k'$ and small $\mathbf q\cdot\boldsymbol\rho$,

$$
\langle \mathbf k'|v_s(\mathbf r-\mathbf R)|\mathbf k\rangle=\frac{V_s}{N}\,e^{i\mathbf q\cdot\mathbf R},
\qquad
V_s\equiv N\int|\psi_0(\mathbf R+\boldsymbol\rho)|^2\,v_s(\boldsymbol\rho)\,d^3\rho . \tag{3}
$$

The on-site potential $V_s$ has mean $\bar V=\sum_s x_sV_s$, deviation $\delta V_{\mathbf R}=V_{s(\mathbf R)}-\bar V$ and variance

$$
\boxed{\;\sigma^2=\sum_{s<t}x_sx_t\,(V_s-V_t)^2\;} \tag{12}
$$

The disorder matrix element $M_{\mathbf q}$ obeys

$$
\langle|M_{\mathbf q}|^2\rangle=\frac1{N^2}\sum_{\mathbf R,\mathbf R'}\langle\delta V_{\mathbf R}\,\delta V_{\mathbf R'}\rangle\,e^{i\mathbf q\cdot(\mathbf R-\mathbf R')}. \tag{19}
$$

For independently occupied sites,

$$
\langle|M_{\mathbf q}|^2\rangle=\frac{\sigma^2}{N}\quad\text{for every }\mathbf q\text{ for which (3) holds}. \tag{20}
$$

An electron leaves a state of energy $E$ at the golden-rule rate

$$
\frac1{\tau(E)}=\frac{2\pi}{\hbar}\sum_{\mathbf k'}\langle|M_{\mathbf k-\mathbf k'}|^2\rangle\,\delta(E_{\mathbf k'}-E)
=\frac{2\pi}{\hbar}\frac{\sigma^2}{N}\sum_{\mathbf k'}\delta(E_{\mathbf k'}-E). \tag{22}
$$

With $g(E)$ the density of states per volume, spin and valley, $\Omega$ the volume per atom and $a$ the cubic cell edge,

$$
\frac1{\tau(E)}=\frac{2\pi}{\hbar}\,\sigma^2\,\Omega\,g(E),\qquad \Omega=\frac{a^3}{8}. \tag{23}
$$

The example has $x_{\rm Si}=0.075$, $x_{\rm Ge}=0.905$, $x_{\rm Sn}=0.020$ and model potentials, measured from Ge, $U_{\rm Si}=+0.6$ eV and $U_{\rm Sn}=-0.8$ eV. Then $\sigma^2=0.03896$ eV²: two binary variances $x_s(1-x_s)U_s^2$ plus the cross term $-2x_{\rm Si}x_{\rm Sn}U_{\rm Si}U_{\rm Sn}$. Listing every arrangement of six sites confirmed this variance.

The final table also reports a separate test of (23), in which waves were followed through a random three-species simple cubic lattice; its energies are in units of the nearest-neighbour hopping energy.

### Why this rate also relaxes the current

The rate at which electrons leave a state need not be the rate at which the current decays, since scattering through small angles changes the current little. Here the two agree. Let a field $F$ along $x$ change the distribution from $f_0(E)$ to $f_0+f_1$. Elastic scattering changes $f_1$ at the rate

$$
\left(\frac{\partial f_1}{\partial t}\right)_{\rm coll}
=-\sum_{\mathbf k'}W_{\mathbf k\mathbf k'}\,[f_1(\mathbf k)-f_1(\mathbf k')], \tag{25}
$$

where $W_{\mathbf k\mathbf k'}$ is the summand of (22) with its prefactor. By (20) it has the same strength for all $\mathbf k'$ on the energy surface. The field produces an $f_1$ proportional to the velocity at given energy, and the velocity is odd about the valley minimum. The sum over $f_1(\mathbf k')$ therefore vanishes, and (25) becomes $-f_1/\tau(E)$, with $\tau$ from (23). This holds for ellipsoidal energy surfaces as well as for spheres.

### The ellipsoidal valley

At the composition of the example the lowest conduction valleys are taken to lie at the L points, as in Ge; with enough Sn the minimum moves to Γ. The L valleys are strongly elongated:

$$
E=\frac{\hbar^2}{2}\left(\frac{k_l^2}{m_l}+\frac{k_{t1}^2+k_{t2}^2}{m_t}\right). \tag{26}
$$

The surface of energy $E$ is an ellipsoid with semi-axes $\sqrt{2m_lE}/\hbar$ and, twice, $\sqrt{2m_tE}/\hbar$. Its volume divided by $(2\pi)^3$ is the number of states per volume and spin below $E$:

$$
n(E)=\frac{1}{8\pi^3}\,\frac{4\pi}{3}\,\frac{(2E)^{3/2}\sqrt{m_lm_t^2}}{\hbar^3}
=\frac{(2m_dE)^{3/2}}{6\pi^2\hbar^3},\qquad m_d=(m_lm_t^2)^{1/3}. \tag{27}
$$

Differentiation with respect to $E$ gives

$$
g(E)=\frac{(2m_d)^{3/2}\sqrt E}{4\pi^2\hbar^3},\qquad
\frac1{\tau(E)}=\frac{\sigma^2\,\Omega\,(2m_d)^{3/2}\sqrt E}{2\pi\hbar^4}. \tag{28}
$$

Electrons of higher energy are scattered more often because they find more final states.

### The mobility

The force on an electron of charge $-e$ is $-eF$. In the steady state the drift of the distribution balances the collisions:

$$
-\frac{eF}{\hbar}\frac{\partial f_0}{\partial k_x}=-\frac{f_1}{\tau}
\quad\Rightarrow\quad
f_1=eF\tau v_x\frac{\partial f_0}{\partial E}=-\frac{eF}{k_BT}\,\tau v_xf_0. \tag{29}
$$

The second form uses $\partial E/\partial k_x=\hbar v_x$, and the third a nondegenerate distribution, $f_0\propto e^{-E/k_BT}$. The mean velocity is $-(eF/k_BT)\langle\tau v_x^2\rangle$, the average being taken over $f_0$. The mobility is the magnitude of the mean velocity divided by the field. The four L valleys together have cubic symmetry, so $v_x^2$ may be replaced by $v^2/3$:

$$
\mu=\frac{e}{3k_BT}\,\langle\tau v^2\rangle. \tag{30}
$$

Scaling each component of $\mathbf k$ by the square root of its mass turns the ellipsoid into a sphere. On an energy surface each of the three terms of (26) therefore has the average $E/3$, so $\tfrac12m_i\overline{v_i^2}=E/3$ and

$$
\overline{v^2}=\frac{2E}{3}\left(\frac1{m_l}+\frac2{m_t}\right)=\frac{2E}{m_c},\qquad
m_c=\frac{3}{1/m_l+2/m_t}. \tag{31}
$$

By (28), $\tau(E)=\tau_T\,(E/k_BT)^{-1/2}$, where $\tau_T=\tau(k_BT)$. With $u=E/k_BT$ and the weight $\sqrt u\,e^{-u}$ from the density of states,

$$
\mu=\frac{2e\tau_T}{3m_c}\,
\frac{\int_0^\infty u\,e^{-u}\,du}{\int_0^\infty u^{1/2}e^{-u}\,du}
=\frac{2e\tau_T}{3m_c}\,\frac{\Gamma(2)}{\Gamma(3/2)}
=\frac{e\tau_T}{m_c}\,\frac{\Gamma(2)}{\Gamma(5/2)}. \tag{32}
$$

In the numerator the powers $u^{1/2}$, $u$ and $u^{-1/2}$ combine to $u$; the last step uses $\Gamma(5/2)=\tfrac32\Gamma(3/2)$. The numerical factor is $4/(3\sqrt\pi)\approx0.752$. With (28), the mobility at fixed composition varies as

$$
\mu\propto\frac{1}{\sigma^2\,\Omega\,m_c\,m_d^{3/2}\,T^{1/2}}. \tag{33}
$$

### The example in numbers

Rough typical masses for the L valley are $m_l=1.6m_0$ and $m_t=0.08m_0$, with $m_0$ the free-electron mass; they give $m_d=0.217m_0$ and $m_c=0.117m_0$. Linear interpolation between rough lattice constants gives $a=0.5659$ nm and $\Omega=0.02266$ nm³. At 300 K the thermal energy is 25.85 meV, and $g(k_BT)=5.54\times10^{19}$ eV⁻¹cm⁻³. Equation (23), multiplied by $\hbar$, becomes

$$
\frac{\hbar}{\tau_T}=2\pi\,(0.03896\ \text{eV}^2)(2.266\times10^{-23}\ \text{cm}^3)(5.54\times10^{19}\ \text{eV}^{-1}\text{cm}^{-3})
=0.307\ \text{meV}. \tag{34}
$$

This corresponds to a rate of $4.67\times10^{11}$ s⁻¹ and to $\tau_T=2.14$ ps. The factor 0.752 reduces the time to 1.61 ps, and

$$
\mu=\frac{e\times1.61\ \text{ps}}{0.117\,m_0}\approx2.4\times10^4\ \text{cm}^2/\text{Vs}. \tag{35}
$$

A direct sum of (30) over the anisotropic $\mathbf k$-space, without $m_c$ or the gamma functions, agrees with (32) to better than 0.5 %. At 400 K, with everything else fixed, the $T^{-1/2}$ law lowers the value to about 21,000 cm²/Vs.

### Other valleys and phonons

The value in (35) counts scattering within one valley. Equation (20) was derived for small $\mathbf q\cdot\boldsymbol\rho$, which suits scattering within a valley. The potential also changes abruptly from atom to atom, so disorder can carry an electron to another L valley, where $\mathbf q\cdot\boldsymbol\rho$ is no longer small. The site matrix element then contains the Bloch functions of two valleys and may differ from $V_s$. If its magnitude and its differences between species are the same, four valleys offer four times as many final states, and the mobility falls to 6,050 cm²/Vs. Weaker coupling between valleys puts it between the two values; stronger coupling puts it lower still.

Phonons act as well. The rates of independent mechanisms add at each energy. If their relaxation times have the same energy dependence, the inverse mobilities add as well; otherwise adding the inverse mobilities is an estimate. With a rough phonon-limited mobility of 4,000 cm²/Vs,

$$
\mu\approx\left(\frac1{6050}+\frac1{4000}\right)^{-1}\text{cm}^2/\text{Vs}\approx2400\ \text{cm}^2/\text{Vs}, \tag{36}
$$

a tenth of the intravalley alloy value.

The other valleys of the band can hold electrons too. The population of a set of $\nu$ valleys of mass $m$ at an energy $\Delta$ above L, relative to that of the four L valleys, is $(\nu m^{3/2}/4m_d^{3/2})\,e^{-\Delta/k_BT}$. Six Δ valleys with the rough values $m=0.32m_0$ and $\Delta=0.10$ eV hold 5.6 % of the L population. A Γ valley with $m=0.04m_0$ at 0.15 eV holds 0.006 %. These shares depend exponentially on the offsets, which move with composition and strain. The Δ valleys are also final states for L electrons above 0.10 eV, which the estimates above leave out; coupled as strongly as the L valleys, they would lower the four-valley alloy mobility by about 5 % and the estimate (36) by about 3 %.

### Repeated scattering from one atom

The golden rule treats each encounter with an atom in first order. An electron may scatter repeatedly from the same atom before leaving it. For a site deviation $d_s=V_s-\bar V$ the successive terms form a geometric series,

$$
t_s=d_s+d_sg_0d_s+d_sg_0d_sg_0d_s+\dots=\frac{d_s}{1-d_sg_0}, \tag{37}
$$

where $g_0$ is the amplitude for returning to the site. At the band edge it is $g_0=-\int_0^{E_c}D(E)\,dE/E$, with $D(E)=4\Omega g(E)=A\sqrt E$ the density of states per atom and spin of the four valleys.

The integral needs an upper limit $E_c$. A crude choice continues the parabolic valleys until they hold the states of one full band. A band has one state per spin and primitive cell, and the cell has two atoms, so $\tfrac23AE_c^{3/2}=\tfrac12$. Then

$$
g_0=-2A\sqrt{E_c}=-\frac{3}{2E_c}. \tag{38}
$$

For the example $E_c=8.32$ eV and $g_0=-0.180$ eV⁻¹. A parabolic band of that width is not realistic, and by the last form of (38) a narrower one holding the same number of states has a larger $|g_0|$. Counting all four valleys also assumes that an atom couples different valleys as strongly as states of one valley. The numbers below therefore illustrate the direction of the correction and do not fix its size in the real alloy.

The mean potential is 0.029 eV, which gives $d_{\rm Si}=0.571$ eV and $d_{\rm Sn}=-0.829$ eV. By (37) the amplitudes become

$$
t_{\rm Si}=\frac{0.571\ \text{eV}}{1.103}=0.518\ \text{eV},\qquad
t_{\rm Sn}=\frac{-0.829\ \text{eV}}{0.851}=-0.974\ \text{eV}. \tag{39}
$$

The repulsive Si atom scatters less than in first order, by a factor of 0.82 in intensity, and the attractive Sn atom more, by a factor of 1.38. Replacing the variance of $V$ by that of $t$ changes the total rate by a factor of 1.02. This small change comes from a cancellation between the two solutes at this composition and at this value of $g_0$. It does not survive a narrower band: the factor is 1.10 for $g_0=-0.30$ eV⁻¹ and 1.31 for $g_0=-0.45$ eV⁻¹. By (38) the latter corresponds to $E_c=3.3$ eV, close to the width of the lowest conduction band of Ge. Nor does the factor of 1.02 show that first order is accurate to 2 % for either solute, Si or Sn. First order fails badly when $d_sg_0$ approaches 1, where an attractive atom begins to bind the electron; in this crude model the product is 0.15 for Sn, and a narrower band would make it larger.

### Short-range order and smaller corrections

If neighbouring sites are correlated, the variance (12) is unchanged but (20) is not. Let $c_{\mathbf R}=\langle\delta V_0\,\delta V_{\mathbf R}\rangle/\sigma^2$ be the correlation at separation $\mathbf R$, averaged over the two sublattices. Equation (19) becomes

$$
\langle|M_{\mathbf q}|^2\rangle=\frac{\sigma^2}{N}\Big[1+\sum_{\mathbf R\ne0}c_{\mathbf R}\cos(\mathbf q\cdot\mathbf R)\Big]. \tag{40}
$$

For small $\mathbf q$ and a correlation $c$ with the four nearest neighbours alone, the bracket is $1+4c$. An assumed $c=-0.05$ gives 0.80, which would raise the intravalley mobility by 25 %. In so dilute an alloy this is strong order: if Si–Si and Sn–Sn neighbours are as frequent as at random, Si–Sn neighbours must be 2.35 times as frequent as at random. Neighbours that tend to compensate each other's deviations make the alloy smoother on the scale of the wavelength. A measured mobility therefore does not determine $\sigma^2$ by itself: the order must be known as well, and so must the masses, the coupling between valleys and the part played by other mechanisms.

Two corrections are small here. At an electron density of $10^{17}$ cm⁻³, against an effective density of states of $1.0\times10^{19}$ cm⁻³ in the L valleys, Fermi statistics lowers the mobility by 0.1 %. The level broadening $\hbar/\tau_T$ of 0.31 meV is about 1 % of the thermal energy, so states of definite $\mathbf k$ remain a good description. With four-valley scattering it is about 5 %.

### The model beside the real material

The composition lies in the regime of Ge-rich SiGeSn nearly lattice-matched to Ge: the interpolated lattice constant agrees with the value used for Ge within the rounding of the inputs. The masses are rough typical values; $m_l=1.59m_0$ and $m_t=0.0815m_0$ in their place lower the intravalley mobility by 3 %. The potentials are round choices, and the alloy-limited mobility varies as their inverse square: a common increase of 20 % would lower it by a factor of 1.44, and the combined estimate (36) by a factor of about 1.2. The intravalley value of 24,200 cm²/Vs lies far above the rough phonon-limited 4,000 cm²/Vs and should not be read as the mobility of a device. The largest change found in the estimates above comes from giving up the assumption that one valley and one mechanism suffice; it moves the number to about 2,400 cm²/Vs under the conditions stated with (36), among them an intervalley coupling equal to the intravalley one, which is assumed here and not computed. With no coupling between valleys the same sum gives about 3,400 cm²/Vs. Ionised impurities, crystal defects, strain and atomic displacements have not been sized. The full set of values is in the numerical output that follows.

## Table of computed values

```
Si: fraction 0.075, potential from Ge +0.60 eV, lattice constant 0.543 nm
Ge: fraction 0.905, potential from Ge +0.00 eV, lattice constant 0.566 nm
Sn: fraction 0.020, potential from Ge -0.80 eV, lattice constant 0.649 nm
Mean potential: 0.0290 eV
Pair Si-Ge: x*x = 0.067875, difference +0.60 eV, part 0.024435 eV^2, share 62.7 %
Pair Si-Sn: x*x = 0.001500, difference +1.40 eV, part 0.002940 eV^2, share 7.5 %
Pair Ge-Sn: x*x = 0.018100, difference +0.80 eV, part 0.011584 eV^2, share 29.7 %
On-site variance, pair sum: 0.038959 eV^2
On-site variance, enumerated: 0.038959 eV^2
Standard deviation: 0.1974 eV
Two binary variances alone: 0.037519 eV^2
Cross term: +0.001440 eV^2
Lattice test fractions: [0.3  0.45 0.25]; potentials: [ 0.4   0.   -0.45] hopping
Lattice test variance: 0.09857 hopping^2
Lattice test states per site: 0.1426 1/hopping
Lattice decay rate, wave propagation: 0.0878 hopping/hbar
Lattice decay rate, golden rule: 0.0883 hopping/hbar
Temperature: 300 K; thermal energy: 25.85 meV
Alloy lattice constant: 0.5659 nm
Volume per atom: 0.02266 nm^3
L masses: longitudinal 1.60, transverse 0.08 m0
Density-of-states mass 0.2172, conductivity mass 0.1171 m0
States per spin and valley at E = kT: 5.542e+19 1/(eV cm^3)
Intravalley rate at E = kT: 4.670e+11 1/s
Relaxation time at E = kT: 2.141 ps
Averaged relaxation time: 1.611 ps
Intravalley alloy mobility, formula: 24202 cm2/Vs
Intravalley alloy mobility, k-space sum: 24202 cm2/Vs
Alloy mobility, equal scattering to 4 L valleys: 6050 cm2/Vs
Rough phonon-limited mobility (input): 4000 cm2/Vs
Four-valley alloy and phonons, inverse sum: 2408 cm2/Vs
Intravalley alloy mobility at 400 K: 20959 cm2/Vs
Band cutoff for repeated scattering: 8.32 eV; g0: -0.180 1/eV
Rate with repeated scattering / Born rate: 1.022
Neighbour correlation (input): -0.05; small-q rate factor: 0.80
Delta valleys: offset 0.10 eV, mass 0.32 m0, population/L 5.61 %
Gamma valley: offset 0.15 eV, mass 0.04 m0, population/L 0.0060 %
Electron density: 1.0e+17 cm^-3; L-valley N_c: 1.02e+19 cm^-3
Mobility with Fermi statistics / nondegenerate: 0.9986
Intravalley level broadening hbar/tau at kT: 0.307 meV
```
